# A Bound-Preserving Implicit Solver for Mean-Field Ion Hopping with Site Exclusion

## Result

A chain has $M$ sites and holds $N$ ions, with $0<N<M$ and at most one ion per site. Site $i$ has a fixed energy $U_i$, and $u_i=U_i/kT$. The mean occupancies $n_i$ obey

$$\dot n_i=f_i(n)=\sum_j\left[W_{ji}\,n_j(1-n_i)-W_{ij}\,n_i(1-n_j)\right],\qquad W_{ij}=k_{ij}\,e^{(u_i-u_j)/2},\tag{1}$$

where $j$ runs over the neighbours of $i$, $W_{ij}$ is the hop rate from $i$ to $j$, and $k_{ij}=k_{ji}>0$. The chain ends are closed to ions. Given old occupancies $o_i\in[0,1]$ with $\sum_i o_i=N$, the backward Euler equation

$$n_i=o_i+h f_i(n)\tag{2}$$

has one and only one solution in $[0,1]^M$, for every time step $h>0$. The iteration below finds it without leaving that box. Repeated steps lead to

$$n_i=\frac{1}{1+e^{u_i-\mu}},\qquad \sum_i n_i=N.\tag{3}$$

This is a Fermi function because a site is either empty or filled once; no quantum statistics of the ions is involved.

## Where the equation comes from

Let $\eta_i$ be 0 or 1 in a given configuration. A hop from $j$ to $i$ needs $\eta_j=1$ and $\eta_i=0$, so the master equation gives

$$\frac{d\langle\eta_i\rangle}{dt}=\sum_j\left[W_{ji}\langle\eta_j(1-\eta_i)\rangle-W_{ij}\langle\eta_i(1-\eta_j)\rangle\right].$$

Replacing each average of a product by the product of averages gives (1). This mean-field step neglects correlations between neighbours. It is exact at the instant when the configuration is known with certainty.

The rates satisfy $W_{ij}/W_{ji}=e^{u_i-u_j}$, which is detailed balance. The prefactors $k_{ij}$ contain the barriers; they affect the speed but not the equilibrium.

**Small energy steps.** Let $\Delta=u_{i+1}-u_i$ be small, with link prefactor $k$. To first order the two rates are $k(1\mp\Delta/2)$, and the flux from $i$ to $i+1$ is

$$J\approx k(n_i-n_{i+1})-\frac{k\Delta}{2}\left[n_i(1-n_{i+1})+n_{i+1}(1-n_i)\right].$$

The product $n_in_{i+1}$ has cancelled from the first term. For a smooth profile the bracket tends to $2n(1-n)$, so the drift term is $-k\Delta\,n(1-n)$. At this order exclusion throttles drift but leaves diffusion unchanged.

## Why explicit steps can fail

Collect the gains and losses of site $i$:

$$f_i=(1-n_i)A_i-n_iB_i,\qquad A_i=\sum_jW_{ji}n_j,\qquad B_i=\sum_jW_{ij}(1-n_j).\tag{4}$$

Both $A_i$ and $B_i$ are non-negative in the box. An explicit step gives

$$n_i'=n_i[1-h(A_i+B_i)]+hA_i,\qquad 1-n_i'=(1-n_i)[1-h(A_i+B_i)]+hB_i.$$

Both are non-negative if $h(A_i+B_i)\le1$. Since $W_{ji}n_j+W_{ij}(1-n_j)$ is a weighted average of two rates, a sufficient condition is $h\sum_j\max(W_{ij},W_{ji})\le1$ at every site. It is not necessary. Each $n_i'$ is linear in every old occupancy separately, so its extremes lie at the corners of the box. The bounds hold for every start in the box exactly when $h\sum_jW_{ij}\le1$ and $h\sum_jW_{ji}\le1$ at every site; beyond that, some starting state breaks them. Clipping bad values afterwards is no cure, because nothing makes the clipped excesses and deficits cancel, so ions can be created or lost.

## The implicit step

### Existence, by a sweep that stays in the box

Insert (4) into (2) and move all terms containing $n_i$ explicitly to the left:

$$n_i=G_i(n)=\frac{o_i+hA_i}{1+h(A_i+B_i)}.\tag{5}$$

The numerator is non-negative and no larger than the denominator, because $o_i\le1$ and $B_i\ge0$. Thus $G$ maps the box into itself. With $D_i=1+h(A_i+B_i)$,

$$\frac{\partial G_i}{\partial A_i}=\frac{h(1-o_i+hB_i)}{D_i^2}\ge0,\qquad \frac{\partial G_i}{\partial B_i}=-\frac{h(o_i+hA_i)}{D_i^2}\le0.$$

Raising a neighbour's occupancy raises $A_i$ and lowers $B_i$. Hence $n\le m$ at every site implies $G(n)\le G(m)$ at every site. Sweeps started from the empty chain therefore rise, are bounded by 1, and converge. By continuity the limit solves (5), so a solution exists. Sweeps from the full chain fall to a solution in the same way.

### Uniqueness, and a residual that bounds the error

Define the residual $R(n)=n-o-hf(n)$ and the Jacobian $J_{ij}=\partial f_i/\partial n_j$. For neighbours,

$$J_{ij}=W_{ji}(1-n_i)+W_{ij}n_i\ge0.$$

Each hop removes from one site what it adds to another, so $\sum_if_i=0$ identically and every column of $J$ sums to zero. The matrix $K=I-hJ$ then has non-positive off-diagonal entries and unit column sums:

$$K_{jj}-\sum_{i\ne j}|K_{ij}|=1.$$

Because $f$ is quadratic, its derivative along a straight segment is linear, and the average derivative equals the midpoint value. For two points $n,m$ in the box, with $d=n-m$, this gives $R(n)-R(m)=Kd$, with $K$ taken at $(n+m)/2$. Now

$$\sum_i\Big|\sum_jK_{ij}d_j\Big|\ge\sum_i\Big(K_{ii}|d_i|-\sum_{j\ne i}|K_{ij}||d_j|\Big)=\sum_j|d_j|\Big(K_{jj}-\sum_{i\ne j}|K_{ij}|\Big).$$

With $\|x\|=\sum_i|x_i|$, the result is

$$\|n-m\|\le\|R(n)-R(m)\|.\tag{6}$$

Two solutions have zero residual and must coincide. If $m$ is the solution, (6) says that the summed error of any trial $n$ is at most $\|R(n)\|$. The same number bounds the error in ion count, since $\sum_iR_i=\sum_in_i-N$.

### Newton steps for speed

Sweeps alone can be slow. On a closed ring with equal energies and prefactors $k$, $A_i+B_i=2k$, and (5) multiplies a uniform error by $2kh/(1+2kh)$ per sweep. The number of sweeps then grows in proportion to $h$ when $kh\gg1$.

A Newton step solves $K\delta=-R$ at the current $n$. Summing the rows gives $\sum_i\delta_i=N-\sum_in_i$, so a full Newton step restores the ion number. What remains of the residual is the quadratic part of $-hf$. The flux on a link is

$$W_{ij}n_i-W_{ji}n_j+(W_{ji}-W_{ij})n_in_j,$$

so its quadratic part is $(W_{ji}-W_{ij})\delta_i\delta_j$, which enters two sites. Let $w$ be the largest $|W_{ji}-W_{ij}|$. On a chain every link joins an odd site to an even one, so $\sum_{\rm links}|\delta_i\delta_j|$ is at most the product of the odd and even sums of $|\delta|$, hence at most $\|\delta\|^2/4$. The column argument used for (6) also gives $\|\delta\|\le\|R\|$. Therefore

$$\|R(n+\delta)\|\le\frac{hw}{2}\|R(n)\|^2.\tag{7}$$

Once $hw\|R\|\le1$, a Newton step at least halves the residual. For equal site energies $w=0$, and one step solves the equation.

### Pseudocode

On link $i$, between sites $i$ and $i+1$, let `r[i]` be the rate to the right and `l[i]` the rate to the left.

```
step(o, h):
    n = o;  best = infinity
    tol = 1e-14 * M * (1 + h*(max r + max l))
    repeat:
        R = n - o - h*f(n);  size = sum |R|
        if size <= tol: return n
        best = min(best, size)
        p[i] = r[i]*(1-n[i+1]) + l[i]*n[i+1]
        q[i] = r[i]*n[i] + l[i]*(1-n[i])
        K = identity; for each link i:
            K[i,i]   += h*p[i];  K[i+1,i+1] += h*q[i]
            K[i+1,i] -= h*p[i];  K[i,i+1]   -= h*q[i]
        trial = n - solve_tridiagonal(K, R)
        if trial in [0,1] and sum |R(trial)| <= best/2:
            n = trial
        else:
            n = G(n)        # all sites from the old n
```

**Termination.** Each accepted Newton step at least halves the best residual, so only finitely many can occur before the tolerance is met. If they cease, only sweeps follow. Any point in the box lies between the empty and full chains, and monotonicity keeps its sweeps between theirs. Those two sequences meet at the unique solution, so the residual tends to zero. This proof assumes exact arithmetic; the tolerance grows with $h$ because the rounding error of $hf$ does.

**Cost.** One iteration takes time and memory proportional to $M$. The proof sets no useful limit on the number of iterations, so a practical code needs an iteration cap that raises an error.

## Approach to the Fermi profile

The new occupancies lie strictly between 0 and 1. If $n_i=0$, (5) requires $A_i=0$, so the neighbours are empty, then their neighbours, and finally the whole chain, contradicting $N>0$. The same argument for vacancies excludes $n_i=1$. We may therefore define

$$\mu_i=u_i+\ln\frac{n_i}{1-n_i},\qquad\text{so that}\qquad n_i=(1-n_i)e^{\mu_i-u_i}.$$

Substitution into the link flux $J_{i\to j}=W_{ij}n_i(1-n_j)-W_{ji}n_j(1-n_i)$ gives

$$J_{i\to j}=k_{ij}(1-n_i)(1-n_j)\,e^{-(u_i+u_j)/2}\left(e^{\mu_i}-e^{\mu_j}\right).\tag{8}$$

Ions flow from high to low $\mu_i$. The free energy in units of $kT$,

$$\Phi(n)=\sum_i\left[n_iu_i+n_i\ln n_i+(1-n_i)\ln(1-n_i)\right],$$

has $\partial\Phi/\partial n_i=\mu_i$ and is convex. A convex function lies above its tangent plane at the new point, so

$$\Phi(n)-\Phi(o)\le\sum_i\mu_i(n_i-o_i)=h\sum_i\mu_if_i=-h\sum_{\rm links}(\mu_i-\mu_j)J_{i\to j}\le0.\tag{9}$$

The last sum is zero only if all $\mu_i$ are equal, which is (3). The value of $\mu$ is unique because $\sum_in_i$ rises strictly with $\mu$.

Convergence at fixed $h$ follows. By (6), the solutions for two old states differ by no more than the old states do, so the step is a continuous map. At any limit point of the repeated steps, one further step leaves $\Phi$ unchanged. By (9) that further step ends at the Fermi profile, where $f=0$; then (2) says the limit point was already there. All limit points agree, so the whole sequence converges.

**Limits.** Where $u_i-\mu\gg1$, (3) becomes the Boltzmann law $n_i\approx e^{\mu-u_i}$. Where $\mu-u_i\gg1$, the vacancies are dilute instead: $1-n_i\approx e^{u_i-\mu}$.

**Status of the profile.** If the chain exchanges ions with a reservoir, a configuration has weight $\prod_ie^{\eta_i(\mu-u_i)}$. This factorizes, and (3) is exact for hard exclusion without other interactions. At fixed $N$ the sites are correlated and (3) generally acquires a finite-size correction. For equal site energies the correction vanishes, because by symmetry every site then has occupancy $N/M$.

## Worked example: a vacancy channel in an oxide film

Take $M=20$ sites spaced 0.25 nm apart in a 5 nm film, with $N=6$ doubly charged oxygen vacancies. The field is 1 MV/cm, or 0.1 V/nm, and the temperature is 600 K. Site 1 is at the cathode, where the energy is lowest. The energy step is

$$2\times0.1\times0.25=0.050\ \text{eV},\qquad \frac{0.050}{0.0517}=0.967.$$

With an attempt frequency of $10^{13}$ Hz and a 1.0 eV barrier, the zero-field hop rate is $10^{13}e^{-1.0/0.0517}\approx4.0\times10^4\ \text{s}^{-1}$, and a hop time is 25 µs. In units of this rate, hops towards the cathode have rate $e^{0.4835}=1.622$ and hops towards the anode 0.617.

**Bounds.** The vacancies start packed on sites 15 to 20. The sufficient explicit limit is $1/(2\times1.622)=0.308$ hop times; the exact one is $1/(1.622+0.617)=0.447$. An explicit step of one hop time gives site 14 an occupancy of 1.62 and site 15 one of $1-1.62=-0.62$. One implicit step of 100 hop times stays between 0.0165 and 0.973, using 5 Newton steps and 54 sweeps. It is stable but not yet equilibrated: its smallest occupancy exceeds the equilibrium value at site 12, which is 0.0049.

**Equilibrium.** The ion number fixes $\mu=5.316$ above the energy of site 1. Half filling lies $5.316/0.967=5.50$ spacings from site 1, between sites 6 and 7. At site 6,

$$n_6=\frac{1}{1+e^{5\times0.967-5.316}}=0.618.$$

The occupancy falls from 0.9 to 0.1 over $2\ln9\times0.25/0.967=1.14$ nm. Forty implicit steps, starting at 0.5 hop times and doubling up to 1000, reproduce the Fermi profile to $2\times10^{-15}$ in occupancy. On five disordered 12-site chains, with energies spread over $\pm2kT$ and link prefactors from 0.3 to 3, the largest difference is $3\times10^{-12}$. With the blocking factors removed, the same rates put 3.72 ions on site 1.

**Transient.** With steps of 0.05 hop times, every occupancy is within 0.01 of equilibrium after 42 hop times, or 1.05 ms. At 20 hop times the largest time-step error is $7.8\times10^{-4}$ in occupancy, relative to a high-accuracy integration of (1). Doubling the step gives $1.54\times10^{-3}$, as expected of a first-order method.

The mean-field error is larger. The master equation on all 38,760 configurations gives these ion numbers on sites 1 to 6:

| Hop times | Mean field | Master equation |
|---|---|---|
| 5 | 0.16 | 0.20 |
| 20 | 3.21 | 3.55 |
| 40 | 5.25 | 5.41 |

The mean field has fewer ions on these sites at all three times, and single-site occupancies differ by up to 0.08. Part of the difference at late times is the fixed-number correction to the equilibrium itself. At equilibrium the fixed-number correction is at most 0.054 for one channel. It falls to 0.012 for four identical channels sharing their ions and to 0.006 for eight.

## Relation to a real HfO2 device

The parameters are rough values for a thin HfO2 resistive-switching film: 0.5 V across 5 nm, with local heating. The field is a fifth of a rough 5 MV/cm breakdown field. The barrier and local temperature are uncertain, and the time scale is sensitive to them: 0.1 eV more barrier slows hopping by $e^{0.1/0.0517}\approx7$. Two assumptions can fail severely. One is that the ends are closed: exchange of vacancies with the electrodes would change the ion number and could change the whole profile. The other is that ions do not alter the potential. With a rough relative permittivity of 20, two bare vacancies one spacing apart repel by 1.15 eV, or 22 $kT$. Exact enumeration with this repulsion and the electrode image forces, with the end sites half a spacing from grounded electrodes, changes some site occupancy by nearly 1 relative to the exact fixed-number profile without interactions. It leaves 2.9 ions on sites 1 to 6, where the mean-field profile has 5.3. This count shifts by about 0.1 if the end sites are a full spacing from the electrodes (2.8) or the permittivity is 25 (3.0). With both interactions reduced to 10% the largest change is 0.28; at 1% it is 0.03. Point charges in a uniform dielectric are themselves crude at this spacing. Electrons that compensate the vacancies would weaken the repulsion, but also the force from the field. The packed profile is thus a property of the prescribed potential, not a prediction for a filament.

Two other effects are small for the values below, the first only while the temperature gradient is weak. Making the anode end 60 K hotter, with each hop activated at the temperature of its starting site, changes equilibrium occupancies by at most 0.016; the size depends on the direction of the gradient and on this activation rule. With the cathode end 60 K hotter instead, the change is 0.038. A locally heated film between cool electrodes can have much larger gradients. For a parabolic profile with 600 K at the centre, the same rule changes occupancies by up to 0.10 with 450 K ends and 0.6 with 300 K ends. Activation at the mean temperature of each link keeps both below 0.03. For such gradients thermal drift cannot be assumed small, and this model does not fix its size. The Wigner tunnelling factor, with the barrier frequency taken equal to the attempt frequency, raises the hop rate by about 3%; zero-point corrections are not included. At 300 K, with the same barrier and no field, a hop time is $6.3\times10^3$ s. In this model, a profile cooled quickly after the bias is removed lasts for times short compared with this hop time. It does so because hopping is slow, not because it is an equilibrium state.

## Failure modes in use

- **Potential updated by the ions.** The proofs need $u_i$ fixed during a step. In a Poisson-coupled code the solver can serve as the inner step at frozen potential; the outer iteration needs its own convergence control. A mean potential still omits ion correlations.
- **Rates not set by the site energies.** Existence, uniqueness and the bounds survive for any positive rates, because their proofs use only the signs and conservation. On an open chain one can always define effective energies by $\tilde u_i-\tilde u_j=\ln(W_{ij}/W_{ji})$, link by link. The free-energy argument and (3) then hold with $\tilde u_i$ in place of $u_i$; the temperature gradient above is such a case. On a ring these differences need not sum to zero. Then no such energies exist, a steady current flows, and (3) is no longer guaranteed. The occupancies alone may not reveal this: a uniform ring with biased rates carries a current at uniform occupancy.
- **Large steps read as dynamics.** Stability at any $h$ does not imply accuracy. Transients need a step-halving comparison; large steps are suited to finding the equilibrium.
- **Tolerance below rounding error.** A fixed tiny tolerance may never be met at large $h$. It should scale with $h$ times the largest rates, as in the pseudocode.

The full set of computed values is in the numerical output.

## Table of computed values

```
sites 20, ions 6, ion charge 2 e
site spacing 0.25 nm, film thickness 5.00 nm
field 1.0 MV/cm, temperature 600 K
barrier 1.0 eV, attempt frequency 1.0e+13 Hz
relative permittivity (rough) 20
kT 0.05170 eV, energy step per site 0.0500 eV
energy step / kT 0.9670
zero-field hop rate 3.9845e+04 1/s
zero-field hop time 25.097 us
rates to cathode, anode 1.6218, 0.6166 hop rates
chemical potential above site 1: 5.3158 kT = 0.2748 eV
edge width 0.9 to 0.1: 1.136 nm
site: solver, Fermi, exact fixed number, no exclusion
   1: 0.99511 0.99511 0.99698 3.71877
   4: 0.91794 0.91794 0.94612 0.20439
   6: 0.61789 0.61789 0.67144 0.02955
   7: 0.38073 0.38073 0.32757 0.01123
   9: 0.08162 0.08162 0.05367 0.00162
  12: 0.00486 0.00486 0.00301 0.00009
largest solver - Fermi difference, example 1.8e-15
same, five disordered chains 2.6e-12
explicit Euler safe step 0.3083 hop times
explicit Euler, step of 1 hop time: min -0.6218, max 1.6218
implicit step of 100 hop times: min 1.65e-02, max 0.97336
  Newton steps 5, sweeps 54
time (hop times): ions on sites 1-6 mean-field, exact; max diff
   5: 0.1637 0.1954 0.0734
  20: 3.2091 3.5506 0.0813
  40: 5.2453 5.4099 0.0566
equilibrium ions on sites 1-6: 5.2950
time-step error at 20 hop times: step 0.1 1.54e-03, step 0.05 7.75e-04
settling to within 0.01: 41.70 hop times = 1.047 ms
configurations in exact master equation 38760
fixed-number shift, 1, 4, 8 channels: 0.0536, 0.0122, 0.0060
bare repulsion at one spacing 1.1520 eV = 22.3 kT
image energy at site 1 -0.5760 eV
Coulomb strength: max occupancy change, ions on sites 1-6
  1.00: 0.9998 2.8756
  0.10: 0.2832 4.7576
  0.01: 0.0315 5.3799
anode 60 K hotter: max occupancy change 0.0155
quantum (Wigner) factor on hop rate 1.0267
field / rough breakdown field of 5 MV/cm: 0.20
zero-field hop time at 300 K 6.299e+03 s
```
